# Thermal energy spectrum 100 nm above hot silicon carbide: test program

```python
# Thermal electromagnetic energy density above a hot SiC half-space.
# Result under test: at 100 nm the spectrum is dominated by a narrow peak at
# the upper, low-loss frequency where Re(eps) = -1, with width near the damping.
# Symbols: nu = wavenumber in cm^-1; z = height in m; T = temperature in K;
# eps = relative permittivity; k0 = vacuum wavevector; kappa = parallel
# wavevector / k0; q1, q2 = normal wavevectors / k0 in vacuum and in SiC;
# g = sqrt(kappa^2 - 1) for evanescent waves; time factor exp(-i omega t).
# A material is the tuple (eps_inf, nu_T, nu_L, damping), the last three in cm^-1.
import numpy as np
from scipy.constants import c, h, k as kB, e, m_e, epsilon_0, sigma
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

SIC = (6.7, 793.0, 969.0, 4.8)      # rough typical room-temperature values
T_HOT, HEIGHT = 600.0, 100e-9
PER_CM = 200 * np.pi * c            # rad/s per cm^-1


def permittivity(nu, mat):
    einf, nt, nl, gam = mat
    return einf * (nl**2 - nu**2 - 1j*gam*nu) / (nt**2 - nu**2 - 1j*gam*nu)


def theta(nu, T):
    energy = 100 * h * c * nu
    return energy / np.expm1(energy / (kB * T))


def fresnel(q1, q2, eps):
    return (q1 - q2) / (q1 + q2), (eps*q1 - q2) / (eps*q1 + q2)


Q_NODE, Q_WEIGHT = np.polynomial.legendre.leggauss(80)
Q_NODE, Q_WEIGHT = (Q_NODE + 1) / 2, Q_WEIGHT / 2


def mode_parts(nu, z, eps, n=1500, travelling_in_sic=False):
    """Propagating, evanescent s and evanescent p parts of u c^3/(Theta omega^2).

    With travelling_in_sic the evanescent parts keep only kappa^2 < Re(eps)."""
    nu = np.atleast_1d(nu).astype(float)
    eps = (np.zeros(nu.shape) + eps)[:, None]
    k0z = (200 * np.pi * nu * z)[:, None]
    gmax = 25 / k0z
    gmin = 1e-5 * np.minimum(1, gmax)
    span = np.log(gmax / gmin)
    g = gmin * np.exp(span * np.linspace(0, 1, n)[None, :])
    rs, rp = fresnel(1j * g, np.sqrt(eps - 1 - g**2), eps)
    weight = span / (n - 1) * g * (1 + g**2) * np.exp(-2 * g * k0z)
    if travelling_in_sic:
        weight = weight * (1 + g**2 < eps.real)
    s_part = np.sum(weight * rs.imag, axis=1)
    p_part = np.sum(weight * rp.imag, axis=1)
    q = Q_NODE[None, :]
    rs, rp = fresnel(q, np.sqrt(eps - 1 + q**2), eps)
    prop = np.sum(Q_WEIGHT * (2 - abs(rs)**2 - abs(rp)**2) / 2, axis=1)
    return np.array([prop, s_part, p_part]) / (2 * np.pi**2)


def to_density(nu, T):
    """Factor from the dimensionless mode sum to J/m^3 per cm^-1."""
    return theta(nu, T) * (PER_CM * nu)**2 / c**3 * PER_CM


def spectrum(nu, z, T, mat=SIC, n=1500):
    parts = mode_parts(nu, z, permittivity(np.atleast_1d(nu), mat), n)
    return to_density(np.atleast_1d(nu), T) * parts.sum(axis=0)


def static_spectrum(nu, z, T, eps):
    loss = ((eps - 1) / (eps + 1)).imag
    return theta(nu, T) * loss / (8 * np.pi**2 * PER_CM * nu * z**3) * PER_CM


def peak_and_width(func, guess, gam):
    scale = func(guess)
    best = minimize_scalar(lambda x: -func(x) / scale, method="bounded",
                           bounds=(guess - 3*gam, guess + 3*gam),
                           options={"xatol": 1e-7})
    top, value = best.x, func(best.x)
    lo = brentq(lambda x: func(x) / value - 0.5, top - 6*gam, top)
    hi = brentq(lambda x: func(x) / value - 0.5, top, top + 6*gam)
    return top, value, lo, hi


def upper_root(mat):
    return brentq(lambda x: permittivity(x, mat).real + 1,
                  mat[1] + 5*mat[3], mat[2])


def full_peak(z=HEIGHT, T=T_HOT, mat=SIC):
    return peak_and_width(lambda x: float(spectrum(x, z, T, mat)[0]),
                          upper_root(mat), mat[3])


def source_integrand(kappa, eps, k0z):
    """Energy from random current sheets, boundary conditions solved directly."""
    q1 = np.sqrt(1 - kappa**2 + 0j)
    q2 = np.sqrt(eps - kappa**2 + 0j)

    def transmitted(y):
        return np.linalg.solve(np.array([[-1, 1], [y, q1]]),
                               np.array([1, y]))[1]
    e_s = abs(transmitted(q2) / (2 * q2))**2
    h_p = abs(transmitted(q2 / eps))**2 * (1 + kappa**2 / abs(q2)**2) / 4
    energy = (e_s + h_p) * (1 + kappa**2 + abs(q1)**2)
    depth = 1 / (2 * q2.imag)
    return (eps.imag * kappa / (2 * np.pi**2) * energy * depth
            * np.exp(-2 * q1.imag * k0z))


# Reflection formula against the sum over fluctuating currents.
source_error = 0.0
for nu in (SIC[1], 940.0, 1200.0):
    eps = complex(permittivity(nu, SIC))
    k0z = 200 * np.pi * nu * HEIGHT
    direct = sum(quad(source_integrand, a, b, args=(eps, k0z), limit=300,
                      epsrel=1e-8)[0]
                 for a, b in ((0, 1), (1, 3), (3, 10), (10, 60), (60, 600)))
    formula = mode_parts(nu, HEIGHT, eps).sum()
    source_error = max(source_error, abs(formula / direct - 1))
assert source_error < 1e-4

# Lorentzian form of the electrostatic loss against the complex ratio.
einf, nt, nl, gam = SIC
nu_s = np.sqrt((einf * nl**2 + nt**2) / (einf + 1))
grid = np.linspace(50, 3000, 2000)
eps = permittivity(grid, SIC)
strength = 2 * einf * (nl**2 - nt**2) / (einf + 1)**2
lorentz = strength * gam * grid / ((nu_s**2 - grid**2)**2 + (gam * grid)**2)
assert np.allclose(((eps - 1) / (eps + 1)).imag, lorentz, rtol=1e-8, atol=0)

# The full integral approaches the near-field law as the height shrinks.
eps_s = permittivity(nu_s, SIC)
ratio = {z: float(spectrum(nu_s, z, T_HOT)[0]
                  / static_spectrum(nu_s, z, T_HOT, eps_s))
         for z in (10e-9, HEIGHT)}
assert abs(ratio[10e-9] - 1) < 1e-3
assert abs(ratio[HEIGHT] - 1) < 0.05

# Position and width of the peak.
root_hi = upper_root(SIC)
root_lo = brentq(lambda x: permittivity(x, SIC).real + 1, nt, nt + gam / 2)
top, height_u, lo, hi = full_peak()
width = hi - lo
assert abs(top - root_hi) < 0.25 * gam
assert abs(width / gam - 1) < 0.1


def static_peak(eps_func, guess, damping, z=HEIGHT):
    return peak_and_width(
        lambda x: float(static_spectrum(x, z, T_HOT, eps_func(x))),
        guess, damping)


stat = static_peak(lambda x: permittivity(x, SIC), nu_s, gam)
assert abs((stat[3] - stat[2]) / gam - 1) < 1e-3
low_ratio = float(spectrum(root_lo, HEIGHT, T_HOT)[0]) / height_u
assert low_ratio < 0.05

# What fixes the position and the width: vary one cause at a time.
moved = (einf, nt, 920.0, gam)
moved_top, moved_root = full_peak(mat=moved)[0], upper_root(moved)
assert abs(moved_top - moved_root) < 0.25 * gam
assert abs(moved_root - root_hi) > 5 * gam
lossy = full_peak(mat=(einf, nt, nl, 2 * gam))
lossy_width = lossy[3] - lossy[2]
assert abs(lossy_width / (2 * gam) - 1) < 0.1
top_300 = full_peak(T=300.0)[0]
assert abs(top_300 - top) < 0.02

# Red shift caused by the dispersion of the surface mode.
slope = (permittivity(nu_s + 0.01, SIC) - permittivity(nu_s - 0.01, SIC)).real / 0.02
shift, shift_law = {}, {}
for z in (30e-9, HEIGHT):
    shift[z] = stat[0] - full_peak(z=z)[0]
    shift_law[z] = 2 * (200 * np.pi * nu_s * z)**2 / slope
assert 0.75 < shift[30e-9] / shift_law[30e-9] < 1.05
assert 0.4 < shift[HEIGHT] / shift_law[HEIGHT] < 1.2

# Energy integrated over frequency, by Gauss panels.
EDGES = np.array(sorted(
    [1, 100, 300, 600, nl, 1100, 1400, 2000, 3500, 8000, lo, hi]
    + [nt + a * gam for a in (-20, -6, -2, 0, 2, 6, 20)]
    + [top + a * gam for a in (-10, -3, 3, 10)]))
PANEL_MID = (EDGES[1:] + EDGES[:-1]) / 2
IN_HALF_MAX = (PANEL_MID > lo) & (PANEL_MID < hi)
IN_BAND = abs(PANEL_MID - top) < 10 * gam


def panels(func, nodes=40):
    x, w = np.polynomial.legendre.leggauss(nodes)
    half = np.diff(EDGES)[:, None] / 2
    pts = (EDGES[:-1, None] + half) + half * x
    return (func(pts.ravel()).reshape(pts.shape) * w * half).sum(axis=1)


def shares(z, nodes=40, n=1500):
    energy = panels(lambda x: spectrum(x, z, T_HOT, n=n), nodes)
    total = energy.sum()
    return total, energy[IN_HALF_MAX].sum() / total, energy[IN_BAND].sum() / total


near, middle, far = shares(HEIGHT), shares(1e-6), shares(100e-6)
assert near[2] > 0.5                # the peak band holds most of the energy
assert far[2] < 0.1

# Where the energy at 100 nm sits: near-field law, its tails, other waves.
static_energy = panels(lambda x: static_spectrum(x, HEIGHT, T_HOT,
                                                 permittivity(x, SIC)))
band_ratio = near[2] * near[0] / static_energy[IN_BAND].sum()
tail_share = static_energy[~IN_BAND].sum() / near[0]
leaky_share = panels(lambda x: to_density(x, T_HOT) * mode_parts(
    x, HEIGHT, permittivity(x, SIC), travelling_in_sic=True)[1:].sum(axis=0)
    ).sum() / near[0]
prop_share = panels(lambda x: to_density(x, T_HOT) * mode_parts(
    x, HEIGHT, permittivity(x, SIC))[0]).sum() / near[0]
assert abs(band_ratio - 1) < 0.05
assert leaky_share > tail_share and leaky_share > prop_share

black_total = 4 * sigma * T_HOT**4 / c
black_half = panels(lambda x: to_density(x, T_HOT)
                    * mode_parts(x, 1e-3, 1 + 1e-8j).sum(axis=0)).sum()
assert abs(black_half / (black_total / 2) - 1) < 1e-3

# Convergence with respect to both quadratures.
coarse = shares(HEIGHT, nodes=20, n=750)
conv_total = abs(coarse[0] / near[0] - 1)
conv_peak = abs(float(spectrum(top, HEIGHT, T_HOT, n=750)[0]) / height_u - 1)
assert conv_total < 1e-3 and conv_peak < 1e-5

# Sizes of neglected effects, from rough inputs.


def occupation(nu, T):
    return 1 / np.expm1(100 * h * c * nu / (kB * T))


growth = ((1 + 2 * occupation(nt / 2, T_HOT)) / (1 + 2 * occupation(nt / 2, 300.0)))
hot = full_peak(mat=(einf, nt, nl, gam * growth))
SOFTENING = 6.0                     # cm^-1, rough, for heating from 300 to 600 K
soft_mat = (einf, nt - SOFTENING, nl - SOFTENING, gam)
soft_top, soft_root = full_peak(mat=soft_mat)[0], upper_root(soft_mat)
assert abs(soft_top - soft_root) < 0.25 * gam
AXIAL = 5.0                         # cm^-1, rough lowering of the axial phonons
axial_mat = (einf, nt - AXIAL, nl - AXIAL, gam)
aniso = static_peak(lambda x: np.sqrt(permittivity(x, SIC))
                    * np.sqrt(permittivity(x, axial_mat)), nu_s - AXIAL / 2, gam)
DENSITY, MASS, MOBILITY = 1e23, 0.4 * m_e, 1e-2     # m^-3, kg, m^2/(V s), rough
plasma2 = DENSITY * e**2 / (epsilon_0 * MASS)
collision = e / (MASS * MOBILITY)


def doped(x):
    w = PER_CM * x
    return permittivity(x, SIC) - plasma2 / (w * (w + 1j * collision))


carrier = static_peak(doped, nu_s, gam)
LATTICE = 0.44e-9                   # m, rough
room = 2 * 2 * to_density(top, 300.0) / (2 * np.pi**2) / height_u

parts = mode_parts(top, HEIGHT, permittivity(top, SIC))[:, 0]
assert parts[2] / parts.sum() > 0.99
parts_lo = mode_parts(root_lo, HEIGHT, permittivity(root_lo, SIC))[:, 0]
assert parts_lo[1] > parts_lo[2]

print(f"inputs: eps_inf {einf}, nu_T {nt}, nu_L {nl}, damping {gam} cm^-1")
print(f"temperature {T_HOT:.0f} K, height {HEIGHT*1e9:.0f} nm")
print(f"k0*d at nu_S: {200*np.pi*nu_s*HEIGHT:.4f}")
print(f"nu_S from formula: {nu_s:.3f} cm^-1")
print(f"upper root of Re eps = -1: {root_hi:.3f} cm^-1")
print(f"  Im eps there: {permittivity(root_hi, SIC).imag:.4f}")
print(f"lower root of Re eps = -1: {root_lo:.3f} cm^-1")
print(f"  Im eps there: {permittivity(root_lo, SIC).imag:.1f}")
print(f"  density there / peak density: {low_ratio:.4f}")
print(f"  evanescent s share there: {parts_lo[1]/parts_lo.sum():.4f}")
print(f"peak at 100 nm: {top:.3f} cm^-1 = {top*100*h*c/e:.5f} eV")
print(f"  = {1e4/top:.3f} um = {top*100*c/1e12:.3f} THz")
print(f"peak minus upper root: {top-root_hi:.3f} cm^-1")
print(f"peak density: {height_u:.4e} J/m^3 per cm^-1")
print(f"peak / blackbody density: {height_u/(to_density(top,T_HOT)/np.pi**2):.1f}")
print(f"full width at half maximum: {width:.3f} cm^-1; Q = {top/width:.1f}")
print(f"evanescent p share at peak: {parts[2]/parts.sum():.6f}")
print(f"full / near-field law at nu_S: 10 nm {ratio[10e-9]:.6f}, 100 nm {ratio[HEIGHT]:.5f}")
for z in shift:
    print(f"red shift at {z*1e9:.0f} nm: {shift[z]:.4f}, estimate {shift_law[z]:.4f} cm^-1")
print("nu (cm^-1): density at 100 nm, at 100 um (J/m^3 per cm^-1)")
for nu in (700.0, nt, 900.0, 940.0, top, 955.0, 1000.0, 1200.0):
    print(f"  {nu:8.2f}: {spectrum(nu,HEIGHT,T_HOT)[0]:.3e}, {spectrum(nu,100e-6,T_HOT)[0]:.3e}")
print("height: total J/m^3, share in half-max band, share within 10 dampings")
for name, row in (("100 nm", near), ("1 um", middle), ("100 um", far)):
    print(f"  {name}: {row[0]:.4e}, {row[1]:.4f}, {row[2]:.4f}")
print(f"100 nm, energy within 10 dampings / near-field law: {band_ratio:.4f}")
print(f"100 nm, shares of total: near-field tails {tail_share:.3f},")
print(f"  waves travelling in SiC only {leaky_share:.3f}, propagating {prop_share:.4f}")
print(f"blackbody total at {T_HOT:.0f} K: {black_total:.4e} J/m^3")
print(f"nu_L set to {moved[2]:.0f}: peak {moved_top:.3f}, root {moved_root:.3f} cm^-1")
print(f"damping doubled: width {lossy_width:.3f} cm^-1")
print(f"peak at 300 K, same material: {top_300:.3f} cm^-1")
print(f"source-sum test, largest relative error: {source_error:.1e}")
print(f"convergence shifts: total {conv_total:.1e}, peak {conv_peak:.1e} (relative)")
print(f"hot damping estimate: {gam*growth:.2f} cm^-1 (factor {growth:.3f})")
print(f"  peak density factor {hot[1]/height_u:.3f}, width {hot[3]-hot[2]:.2f} cm^-1")
print(f"softening {SOFTENING:.0f} cm^-1: peak {soft_top:.2f}, root {soft_root:.2f} cm^-1")
print(f"axial phonons {AXIAL:.0f} cm^-1 lower: peak shift {aniso[0]-stat[0]:.2f} cm^-1")
print(f"carriers {DENSITY/1e6:.0e} cm^-3, mass {MASS/m_e:.1f} m_e, {MOBILITY*1e4:.0f} cm2/Vs:")
print(f"  peak shift {carrier[0]-stat[0]:.2f}, width {carrier[3]-carrier[2]:.2f} cm^-1")
print(f"(lattice constant/height)^2, not the size of nonlocal effects: {(LATTICE/HEIGHT)**2:.1e}")
print(f"300 K room radiation, upper bound / peak: {room:.1e}")
print("done: every assertion held")
```

Output:

```
inputs: eps_inf 6.7, nu_T 793.0, nu_L 969.0, damping 4.8 cm^-1
temperature 600 K, height 100 nm
k0*d at nu_S: 0.0596
nu_S from formula: 947.991 cm^-1
upper root of Re eps = -1: 947.950 cm^-1
  Im eps there: 0.1299
lower root of Re eps = -1: 793.034 cm^-1
  Im eps there: 545.7
  density there / peak density: 0.0170
  evanescent s share there: 0.9711
peak at 100 nm: 947.889 cm^-1 = 0.11752 eV
  = 10.550 um = 28.417 THz
peak minus upper root: -0.061 cm^-1
peak density: 4.4637e-04 J/m^3 per cm^-1
peak / blackbody density: 9142.1
full width at half maximum: 4.859 cm^-1; Q = 195.1
evanescent p share at peak: 0.999983
full / near-field law at nu_S: 10 nm 1.000136, 100 nm 1.00163
red shift at 30 nm: 0.0105, estimate 0.0118 cm^-1
red shift at 100 nm: 0.0912, estimate 0.1313 cm^-1
nu (cm^-1): density at 100 nm, at 100 um (J/m^3 per cm^-1)
    700.00: 5.878e-07, 1.097e-08
    793.00: 7.654e-06, 3.979e-09
    900.00: 1.394e-06, 8.303e-10
    940.00: 4.009e-05, 1.492e-09
    947.89: 4.464e-04, 1.823e-09
    955.00: 4.517e-05, 2.288e-09
   1000.00: 8.700e-07, 2.272e-08
   1200.00: 1.387e-07, 1.894e-08
height: total J/m^3, share in half-max band, share within 10 dampings
  100 nm: 3.9119e-03, 0.4354, 0.8442
  1 um: 9.8837e-05, 0.0113, 0.0789
  100 um: 3.1056e-05, 0.0003, 0.0145
100 nm, energy within 10 dampings / near-field law: 1.0167
100 nm, shares of total: near-field tails 0.032,
  waves travelling in SiC only 0.095, propagating 0.0079
blackbody total at 600 K: 9.8052e-05 J/m^3
nu_L set to 920: peak 904.438, root 904.460 cm^-1
damping doubled: width 9.661 cm^-1
peak at 300 K, same material: 947.883 cm^-1
source-sum test, largest relative error: 6.9e-06
convergence shifts: total 8.7e-06, peak 2.2e-16 (relative)
hot damping estimate: 8.03 cm^-1 (factor 1.672)
  peak density factor 0.601, width 8.09 cm^-1
softening 6 cm^-1: peak 941.90, root 941.96 cm^-1
axial phonons 5 cm^-1 lower: peak shift -2.62 cm^-1
carriers 1e+17 cm^-3, mass 0.4 m_e, 100 cm2/Vs:
  peak shift 0.44, width 5.01 cm^-1
(lattice constant/height)^2, not the size of nonlocal effects: 1.9e-05
300 K room radiation, upper bound / peak: 2.0e-05
done: every assertion held
```
